# Bond Forces in a Biased Junction: Contour Integration and Narrow Resonances: a program that tests the result

```python
"""Density matrix and bond forces of a biased one-electron junction.

Result under test: rho = (equilibrium part on a complex contour)
 + integral of G Gamma_L G^dagger (f_L-f_R)/(2 pi) over the bias window,
and the error law of a uniform window mesh near a narrow resonance:
 error = 2 Re{ 2 pi i R / [exp(-2 pi i (z-E0)/h) - 1] },
with z the resonance pole in the upper half plane, R the residue of the
integrand there, h the mesh step and E0 the mesh offset.
Model: chain of s orbitals, sites 0,1 | 2 | 3,4 plus two infinite leads;
site 2 is a loose atom. Energies in eV, lengths in angstrom, hbar = 1
inside the algebra. Positive bond force = the bond tends to lengthen.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal

HOP, SPACING, DECAY = 2.0, 2.5, 1.0      # eV, angstrom, angstrom
GAP_L, GAP_R = 5.5, 5.8                  # angstrom
LEVEL, BIAS, TEMP = 0.03, 0.2, 378.0     # eV, V, K
KB = const.k / const.e
HBAR = const.hbar / const.e              # eV s
PI = np.pi


def fermi(z, mu, kt):
    return 1 / (np.exp((z - mu) / kt) + 1)


class Junction:
    def __init__(self, gap_l=GAP_L, gap_r=GAP_R, bias=BIAS,
                 level=LEVEL, temp=TEMP):
        self.tl = HOP * np.exp(-(gap_l - SPACING) / DECAY)
        self.tr = HOP * np.exp(-(gap_r - SPACING) / DECAY)
        self.kt, self.level = KB * temp, level
        self.mu = (bias / 2, -bias / 2)
        hops = -np.array([HOP, self.tl, self.tr, HOP])
        onsite = [self.mu[0]] * 2 + [level] + [self.mu[1]] * 2
        self.ham = np.diag(onsite) + np.diag(hops, 1) + np.diag(hops, -1)
        self.edge = bias / 2 + 35 * self.kt
        # resonance pole on the continued (lower) sheet
        z = level - 0.001j
        for _ in range(100):
            z = level + (self.tl**2 * self.sigma(z, 0)
                         + self.tr**2 * self.sigma(z, 1)) / HOP**2
        self.pole = complex(z)
        self.center, self.gamma = self.pole.real, -self.pole.imag

    def sigma(self, z, side):
        """Retarded lead self-energy, continued through the band."""
        w = z - self.mu[side]
        return (w - 1j * np.sqrt(4 * HOP**2 - w * w + 0j)) / 2

    def green(self, z):
        z = np.atleast_1d(np.asarray(z, complex))
        a = z[:, None, None] * np.eye(5) - self.ham
        a[:, 0, 0] -= self.sigma(z, 0)
        a[:, 4, 4] -= self.sigma(z, 1)
        return np.linalg.inv(a)

    def spectral(self, z, side):
        """G Gamma G^dagger for one lead, analytic in z."""
        z = np.atleast_1d(np.asarray(z, complex))
        k = 4 * side
        g = self.green(z)[:, :, k]
        gbar = self.green(z.conj())[:, :, k].conj()
        width = 1j * (self.sigma(z, side)
                      - self.sigma(z.conj(), side).conj())
        return width[:, None, None] * g[:, :, None] * gbar[:, None, :]

    def window(self, z):
        return (fermi(z, self.mu[0], self.kt)
                - fermi(z, self.mu[1], self.kt))

    def observe(self, m):
        """Left bond force, right bond force, electrons on loose atom."""
        left = -2 * self.tl / DECAY * (m[..., 1, 2] + m[..., 2, 1])
        right = -2 * self.tr / DECAY * (m[..., 2, 3] + m[..., 3, 2])
        return np.stack([left, right, 2 * m[..., 2, 2]], -1)

    def integrand(self, z, side):
        return (self.observe(self.spectral(z, side))
                * self.window(z)[:, None] / (2 * PI))

    def uniform(self, h, offset, side):
        lo = np.ceil((-self.edge - offset) / h)
        hi = np.floor((self.edge - offset) / h)
        e = offset + h * np.arange(lo, hi + 1)
        return h * self.integrand(e, side).sum(0).real

    def mapped_mesh(self, n):
        """Mesh E = center + gamma*sinh(u), uniform in u."""
        ends = np.arcsinh((np.array([-self.edge, self.edge])
                           - self.center) / self.gamma)
        u, du = np.linspace(ends[0], ends[1], n, retstep=True)
        return (self.center + self.gamma * np.sinh(u),
                self.gamma * np.cosh(u) * du)

    def mapped(self, n, side):
        e, w = self.mapped_mesh(n)
        return (w[:, None] * self.integrand(e, side)).sum(0).real

    def contour(self, mu, n_arc=40, n_line=120, n_poles=5):
        """Equilibrium density matrix at chemical potential mu."""
        kt, bottom = self.kt, -6.0
        height, start = 2 * PI * kt * n_poles, mu - 30 * kt
        mid = (start**2 + height**2 - bottom**2) / (2 * (start - bottom))
        radius = mid - bottom
        last = np.arctan2(height, start - mid)
        x, w = np.polynomial.legendre.leggauss(n_arc)
        theta = (PI + last) / 2 + x * (last - PI) / 2
        z1 = mid + radius * np.exp(1j * theta)
        w1 = w * (last - PI) / 2 * 1j * (z1 - mid)
        x, w = np.polynomial.legendre.leggauss(n_line)
        z2, w2 = mu + 30 * kt * x + 1j * height, 30 * kt * w
        z, w = np.concatenate([z1, z2]), np.concatenate([w1, w2])
        total = np.einsum('n,nij->ij', w * fermi(z, mu, kt), self.green(z))
        zp = mu + 1j * PI * kt * (2 * np.arange(n_poles) + 1)
        total = total - 2j * PI * kt * self.green(zp).sum(0)
        return -total.imag / PI

    def density(self, reference=1, n=400):
        """Full density matrix; reference = lead giving the contour part."""
        other = 1 - reference
        sign = 1 if reference == 1 else -1
        e, w = self.mapped_mesh(n)
        part = np.einsum('n,nij->ij', w * self.window(e) / (2 * PI),
                         self.spectral(e, other))
        return self.contour(self.mu[reference]) + sign * part

    def residue(self, side, index):
        r = 0.3 * self.gamma * np.exp(2j * PI * np.arange(48) / 48)
        f = self.integrand(self.pole.conjugate() + r, side)[:, index]
        return np.mean(f * r)

    def predicted(self, h, offset, res):
        phase = -2j * PI * (self.pole.conjugate() - offset) / h
        return 2 * (2j * PI * res / (np.exp(phase) - 1)).real


def forces(j):
    return j.observe(j.density()).real


def closed_chain(j, length):
    """Finite chain with the same junction in the middle."""
    diag = np.r_[np.full(length, j.mu[0]), j.level,
                 np.full(length, j.mu[1])]
    off = np.full(2 * length, -HOP)
    off[length - 1], off[length] = -j.tl, -j.tr
    return diag, off


# ---- equilibrium: contour against diagonalization and free energy
flat = Junction(bias=0.0)
size = 500
energy, vec = eigh_tridiagonal(*closed_chain(flat, size))
rows = vec[size - 2:size + 3]
rho_closed = (rows * fermi(energy, 0.0, flat.kt)) @ rows.T
rho_flat = flat.contour(0.0)
err_eq = np.abs(rho_closed - rho_flat).max()
assert err_eq < 1e-8


def grand_potential(gl, gr):
    j = Junction(gl, gr, bias=0.0)
    e = eigh_tridiagonal(*closed_chain(j, size), eigvals_only=True)
    return -2 * j.kt * np.logaddexp(0, -e / j.kt).sum()


step = 1e-3
slope = np.array([
    grand_potential(GAP_L + step, GAP_R) - grand_potential(GAP_L - step, GAP_R),
    grand_potential(GAP_L, GAP_R + step) - grand_potential(GAP_L, GAP_R - step)
]) / (2 * step)
force_flat = flat.observe(rho_flat).real
err_hf = np.abs(-slope - force_flat[:2]).max()
assert err_hf < 1e-6     # finite-difference error of relative order step^2

# ---- bias: steady state against time evolution of a closed chain
short = Junction(GAP_L - 0.6, GAP_R - 0.6)
length, time = 720, 330.0                # time in hbar/eV
energy, vec = eigh_tridiagonal(*closed_chain(short, length))
prop = (vec[length - 2:length + 3] * np.exp(-1j * energy * time)) @ vec.T
e_lead, v_lead = eigh_tridiagonal(np.zeros(length),
                                  np.full(length - 1, -HOP))
start_rho = (v_lead * fermi(e_lead, 0.0, short.kt)) @ v_lead.T
# reversed order of sites leaves the density of a uniform chain unchanged
left, right = prop[:, :length], prop[:, length + 1:]
rho_time = (left @ start_rho @ left.conj().T
            + right @ start_rho @ right.conj().T)
err_time = np.abs(rho_time - short.density()).max()
assert err_time < 1e-5   # leftover transients of the finite time

# ---- the example: forces and current
jn = Junction()
rho = jn.density()
err_routes = np.abs(rho - jn.density(reference=0)).max()
assert err_routes < 1e-8
force = jn.observe(rho).real
net, net_flat = force[0] - force[1], force_flat[0] - force_flat[1]
mesh, weight = jn.mapped_mesh(400)
g_all = jn.green(mesh)
trans = (4 * jn.sigma(mesh, 0).imag * jn.sigma(mesh, 1).imag
         * np.abs(g_all[:, 0, 4])**2)
landauer = 2 * (weight * trans * jn.window(mesh)).sum() / (2 * PI)
bond_l = -4 * jn.tl * rho[1, 2].imag
bond_r = -4 * jn.tr * rho[2, 3].imag
assert abs(bond_l / landauer - 1) < 1e-7
assert abs(bond_r / landauer - 1) < 1e-7
current = landauer / HBAR * const.e      # ampere
area = (SPACING * 1e-8)**2               # cm^2

# ---- contour convergence, and the same budget spent on the real axis
fine = jn.observe(jn.contour(jn.mu[1], 80, 240, 5))[0]
shift_contour = abs(jn.observe(jn.contour(jn.mu[1]))[0] - fine)
assert shift_contour < 1e-9
budget = 165
h_axis = 5.7 / budget
axis_errors = []
for k in range(8):
    e = -4.5 + h_axis * (np.arange(budget) + k / 8)
    m = -jn.green(e + 1e-9j).imag / PI
    m = h_axis * (m * fermi(e, jn.mu[1], jn.kt)[:, None, None]).sum(0)
    axis_errors.append(abs(jn.observe(m)[0] - fine))
assert max(axis_errors) > 100 * shift_contour

# ---- error law of the uniform window mesh
exact = [jn.mapped(600, 0), jn.mapped(600, 1)]
assert np.abs(jn.uniform(0.0015, 0.0, 0) - exact[0]).max() < 1e-10
res = jn.residue(0, 0)
law_rows = []
for h in (0.02, 0.01, 0.005):
    offsets = jn.center + h * np.arange(16) / 16
    got = np.array([jn.uniform(h, o, 0)[0] for o in offsets]) - exact[0][0]
    want = np.array([jn.predicted(h, o, res) for o in offsets])
    assert np.abs(got - want).max() < 2e-3 * np.abs(got).max()
    law_rows.append((h, np.abs(got).max(), np.abs(want).max()))

# ---- false convergence and the choice of reference lead, at h = 0.02 eV
h = 0.02
offsets = jn.center + h * np.arange(16) / 16
err_l = np.array([jn.uniform(h, o, 0) for o in offsets]) - exact[0]
err_r = np.array([jn.uniform(h, o, 1) for o in offsets]) - exact[1]
worst_force, worst_charge = np.abs(err_l[:, 0]).max(), np.abs(err_l[:, 2]).max()
assert abs(err_l[0, 0]) < 0.1 * worst_force
assert abs(err_l[0, 2]) > 0.98 * worst_charge
worst_other = np.abs(err_r[:, 0]).max()
assert worst_other < 0.02 * worst_force
k = int(np.argmax(np.abs(err_l[:, 0])))
by_right = jn.observe(jn.contour(jn.mu[1]))[0] + jn.uniform(h, offsets[k], 0)[0]
by_left = jn.observe(jn.contour(jn.mu[0]))[0] - jn.uniform(h, offsets[k], 1)[0]
mismatch = by_right - by_left
assert abs(mismatch - (by_right - force[0])) < 0.02 * abs(mismatch)

# ---- cost as the resonance narrows (relative force tolerance 1e-4)
cost = []
for stretch in (0.0, 1.0, 2.0):
    j = Junction(GAP_L + stretch, GAP_R + stretch)
    true = j.mapped(600, 0)[0]
    total = forces(j)[0]
    tol = 1e-4 * abs(total)
    r = j.residue(0, 0)
    h_need = 2 * PI * j.gamma / np.log(4 * PI * abs(r) / tol)
    worst = j.center + h_need * np.angle(2j * PI * r) / (2 * PI)
    seen = j.uniform(h_need, worst, 0)[0] - true
    assert abs(seen / tol - 1) < 0.02
    tries = np.arange(10, 161, 2)
    bad = [n for n in tries if abs(j.mapped(n, 0)[0] - true) > tol]
    n_map = (max(bad) if bad else 8) + 2
    assert n_map < 160
    half = j.observe(j.contour(j.mu[1], 20, 60, 5))[0]
    full = j.observe(j.contour(j.mu[1]))[0]
    rel = abs(half / full - 1)
    assert rel < 1e-4
    cost.append((stretch, j.gamma, h_need, 2 * j.edge / h_need, n_map, rel))
assert cost[2][3] > 30 * cost[0][3] and cost[2][4] < 3 * cost[0][4]


# ---- size of neglected effects
def bias_force(**change):
    a, b = forces(Junction(**change)), None
    zero = Junction(**{**change, 'bias': 0.0})
    b = zero.observe(zero.contour(0.0)).real
    return (a[0] - a[1]) - (b[0] - b[1])


def master_charge(w_in, w_out, double):
    """Rate equation for states empty, up, down, doubly occupied."""
    m = np.zeros((4, 4))
    m[1, 0] = m[2, 0] = w_in
    m[0, 1] = m[0, 2] = m[1, 3] = m[2, 3] = w_out
    m[3, 1] = m[3, 2] = w_in * double
    m -= np.diag(m.sum(0))
    m[0] = 1.0
    return np.linalg.solve(m, [1, 0, 0, 0]) @ [0, 1, 1, 2]


width = [-2 * (t / HOP)**2 * jn.sigma(jn.center, s).imag
         for s, t in ((0, jn.tl), (1, jn.tr))]
occ = [fermi(jn.center, m, jn.kt) for m in jn.mu]
w_in = width[0] * occ[0] + width[1] * occ[1]
w_out = sum(width) - w_in
free, blocked = (master_charge(w_in, w_out, d) for d in (1, 0))
assert abs(free - force[2]) < 0.08       # rate equation omits broadening
direct = (force[2] - 1) * BIAS / (GAP_L + GAP_R)
u_rough, vib_rough = 4.0, 0.02           # eV, rough sizes; vibration assumes bonds outside the model
to_pn = const.e / const.angstrom * 1e12

print(f"hopping {HOP} eV, spacing {SPACING} A, decay length {DECAY} A")
print(f"gaps {GAP_L} and {GAP_R} A, level {LEVEL} eV, bias {BIAS} V")
print(f"temperature {TEMP:.0f} K, kT {jn.kt:.5f} eV, pi kT {PI*jn.kt:.4f} eV")
print(f"lead Fermi velocity {2*HOP*SPACING*1e-10/HBAR:.3e} m/s")
print(f"weak hoppings left {jn.tl:.5f}, right {jn.tr:.5f} eV")
print(f"level widths Gamma left {width[0]:.5f}, right {width[1]:.5f} eV")
print(f"resonance centre {jn.center:.5f} eV, half-width {jn.gamma:.6f} eV")
print(f"closed chain vs contour, max density difference {err_eq:.1e}")
print(f"free-energy slope vs bond force, difference {err_hf:.1e} eV/A")
print(f"time-evolution test: half-width {short.gamma:.4f} eV,")
print(f"  chain {2*length+1} atoms, time {time*HBAR*1e15:.0f} fs")
print(f"  max density difference {err_time:.1e}")
print(f"two reference leads, max density difference {err_routes:.1e}")
print(f"zero bias: left bond {force_flat[0]:.6f}, right {force_flat[1]:.6f} eV/A")
print(f"biased:    left bond {force[0]:.6f}, right {force[1]:.6f} eV/A")
print(f"net force on atom: zero bias {net_flat:.6f}, biased {net:.6f} eV/A")
print(f"bias-induced net force {net-net_flat:.6f} eV/A")
print(f"  = {(net-net_flat)*to_pn:.3f} pN")
print(f"electrons on atom: zero bias {force_flat[2]:.4f}, biased {force[2]:.4f}")
print(f"current {current*1e6:.4f} uA, density {current/area/1e6:.0f} MA/cm2")
print("contour points: arc 40, line 120, Fermi poles 5")
print(f"contour shift on doubling arc and line {shift_contour:.1e} eV/A")
print(f"165 real-axis points instead, right-lead reference: worst error {max(axis_errors):.1e} eV/A")
for h_row, got_row, want_row in law_rows:
    print(f"step {h_row:.3f} eV: worst left-force error {got_row:.4e},"
          f" law {want_row:.4e} eV/A")
print("step 0.020 eV, right-lead reference:")
print(f"  mesh point on resonance: force error {abs(err_l[0,0]):.2e} eV/A")
print(f"  same mesh: charge error {abs(err_l[0,2]):.4f} electrons")
print(f"  worst charge error over offsets {worst_charge:.4f} electrons")
print(f"left-lead reference: worst left-force error {worst_other:.2e} eV/A")
print(f"mismatch of references at worst offset {abs(mismatch):.4e} eV/A")
print("cost at relative left-force error 1e-4:")
for s, g, hn, nu, nm, rel in cost:
    print(f" stretch {s:.0f} A: half-width {g:.3e} eV, step {hn:.3e} eV")
    print(f"   uniform {nu:.0f} points, sinh {nm} points,"
          f" half-contour rel. error {rel:.1e}")
print(f"neglected: direct field force {direct:.6f} eV/A")
print(f"rough charging energy {u_rough} eV, over Gamma {u_rough/sum(width):.0f}")
print(f"rate-equation charge: free {free:.3f}, no double {blocked:.3f}")
print(f"rough vibration if bonds outside the model hold the atom {vib_rough} eV, over Gamma {vib_rough/sum(width):.2f}")
print("bias-induced net force with one change (eV/A):")
print(f"  atom moved +0.1 A {bias_force(gap_l=GAP_L+0.1, gap_r=GAP_R-0.1):.6f}")
print(f"  level raised 0.1 eV {bias_force(level=LEVEL+0.1):.6f}")
print(f"  temperature 300 K {bias_force(temp=300.0):.6f}")
print("PASS")
```

Printed output:

```
hopping 2.0 eV, spacing 2.5 A, decay length 1.0 A
gaps 5.5 and 5.8 A, level 0.03 eV, bias 0.2 V
temperature 378 K, kT 0.03257 eV, pi kT 0.1023 eV
lead Fermi velocity 1.519e+06 m/s
weak hoppings left 0.09957, right 0.07377 eV
level widths Gamma left 0.00991, right 0.00544 eV
resonance centre 0.03000 eV, half-width 0.007691 eV
closed chain vs contour, max density difference 3.9e-13
free-energy slope vs bond force, difference 1.7e-08 eV/A
time-evolution test: half-width 0.0256 eV,
  chain 1441 atoms, time 217 fs
  max density difference 5.5e-07
two reference leads, max density difference 5.6e-14
zero bias: left bond -0.027385, right -0.015029 eV/A
biased:    left bond -0.024572, right -0.011209 eV/A
net force on atom: zero bias -0.012356, biased -0.013363 eV/A
bias-induced net force -0.001008 eV/A
  = -1.614 pN
electrons on atom: zero bias 0.6141, biased 1.1447
current 1.4110 uA, density 2258 MA/cm2
contour points: arc 40, line 120, Fermi poles 5
contour shift on doubling arc and line 2.7e-15 eV/A
165 real-axis points instead, right-lead reference: worst error 2.0e-04 eV/A
step 0.020 eV: worst left-force error 3.1032e-03, law 3.1032e-03 eV/A
step 0.010 eV: worst left-force error 2.7899e-04, law 2.7899e-04 eV/A
step 0.005 eV: worst left-force error 2.2231e-06, law 2.2231e-06 eV/A
step 0.020 eV, right-lead reference:
  mesh point on resonance: force error 3.06e-05 eV/A
  same mesh: charge error 0.2232 electrons
  worst charge error over offsets 0.2232 electrons
left-lead reference: worst left-force error 2.12e-05 eV/A
mismatch of references at worst offset 3.1040e-03 eV/A
cost at relative left-force error 1e-4:
 stretch 0 A: half-width 7.691e-03 eV, step 5.052e-03 eV
   uniform 491 points, sinh 26 points, half-contour rel. error 3.7e-08
 stretch 1 A: half-width 1.039e-03 eV, step 6.839e-04 eV
   uniform 3626 points, sinh 34 points, half-contour rel. error 3.7e-08
 stretch 2 A: half-width 1.406e-04 eV, step 9.256e-05 eV
   uniform 26796 points, sinh 42 points, half-contour rel. error 3.7e-08
neglected: direct field force 0.002562 eV/A
rough charging energy 4.0 eV, over Gamma 261
rate-equation charge: free 1.169, no double 0.738
rough vibration if bonds outside the model hold the atom 0.02 eV, over Gamma 1.30
bias-induced net force with one change (eV/A):
  atom moved +0.1 A -0.002316
  level raised 0.1 eV -0.008859
  temperature 300 K -0.000804
PASS
```
